**Stretched Clebsch-Gordan coefficients tested against diagonalization of J²**

For angular momenta j1 and j2 coupled to J = j1 + j2, with projections m1 + m2 = M, the squared coefficient is C(2j1, j1+m1) C(2j2, j2+m2)/C(2J, J+M), and the mean of m1 is M j1/J. The program diagonalizes the matrix of J² for 342 combinations of j1, j2 and M, with j1 and j2 up to 3. It asserts that the amplitudes, the mean and, for J ≥ 1, the variance agree with the formulas to within 1e-10. It also asserts that the symmetric states of six spins one-half give equal probability to every placement of the up spins and reproduce the coupled probabilities when divided into groups of four and two. A counterexample with j1 = j2 = J = 1 shows a mean of 0.5 at M = 1, where M j1/J would be 1. For the lowest level of 4f⁹ terbium in LS coupling (L = 5, S = 5/2, J = 15/2) at M = 5/2, the output lists six probabilities with common denominator 3003 and a mean m_L of 1.6667. The resulting level g factor is 1.334, a value of the LS model and not a measured one.

## Check in Python

```python
"""Stretched Clebsch-Gordan coefficients and the hypergeometric distribution.

Result under test, for J = j1 + j2 and m1 + m2 = M (hbar = 1):
  |<j1 m1; j2 m2|J M>|^2 = C(2j1,j1+m1) C(2j2,j2+m2) / C(2J,J+M),
  mean of m1 = M j1/J   (J > 0),
  variance of m1 = j1 j2 (J^2-M^2) / (J^2 (2J-1))   (J >= 1).
j1, j2: coupled angular momenta; m1, m2: their z projections;
J, M: total angular momentum and its projection.
Arguments named two_... hold doubled values, which are integers.
The reference side is always a diagonalization of the matrix of J^2.
"""
from itertools import combinations
from math import comb, factorial, sqrt
import numpy as np
from scipy import constants


def angular_matrices(two_j):
    """Jz and the lowering operator, basis ordered m = j, j-1, ..., -j."""
    j = two_j / 2
    m = j - np.arange(two_j + 1)
    lower = np.zeros((two_j + 1, two_j + 1))
    for i in range(two_j):
        lower[i + 1, i] = sqrt(j * (j + 1) - m[i] * (m[i] - 1))
    return np.diag(m), lower


def diagonalize_sector(two_j1, two_j2, two_M):
    """Eigenvalues and eigenvectors of J^2 among product states of given M."""
    z1, low1 = angular_matrices(two_j1)
    z2, low2 = angular_matrices(two_j2)
    one1, one2 = np.eye(two_j1 + 1), np.eye(two_j2 + 1)
    m1 = np.diag(np.kron(z1, one2))
    m2 = np.diag(np.kron(one1, z2))
    jz = np.diag(m1 + m2)
    low = np.kron(low1, one2) + np.kron(one1, low2)
    j_squared = jz @ jz + (low @ low.T + low.T @ low) / 2
    keep = np.where(np.abs(m1 + m2 - two_M / 2) < 1e-9)[0]
    values, vectors = np.linalg.eigh(j_squared[np.ix_(keep, keep)])
    return m1[keep], m2[keep], values, vectors


def counting_terms(two_j1, two_j2, m1, m2):
    """Integer numerators C(2j1,j1+m1) C(2j2,j2+m2)."""
    return np.array([comb(two_j1, round(two_j1 / 2 + a))
                     * comb(two_j2, round(two_j2 / 2 + b))
                     for a, b in zip(m1, m2)])


# Norm produced by repeated lowering of the top state
for two_j in range(0, 9):
    lower = angular_matrices(two_j)[1]
    for n in range(two_j + 1):
        column = np.linalg.matrix_power(lower, n)[:, 0]
        expected = factorial(n) * factorial(two_j) / factorial(two_j - n)
        assert abs(column @ column / expected - 1) < 1e-11

# Coefficients, mean and variance against diagonalization
cases = 0
largest_error = 0.0
for two_j1 in range(0, 7):
    for two_j2 in range(0, 7):
        two_J = two_j1 + two_j2
        if two_J == 0:
            continue
        j1, j2, J = two_j1 / 2, two_j2 / 2, two_J / 2
        for two_M in range(-two_J, two_J + 1, 2):
            M = two_M / 2
            m1, m2, values, vectors = diagonalize_sector(two_j1, two_j2, two_M)
            assert abs(values[-1] - J * (J + 1)) < 1e-9
            amplitude = vectors[:, -1] * np.sign(vectors[:, -1].sum())
            formula = (counting_terms(two_j1, two_j2, m1, m2)
                       / comb(two_J, (two_J + two_M) // 2))
            error = np.max(np.abs(amplitude - np.sqrt(formula)))
            largest_error = max(largest_error, error)
            assert error < 1e-10
            weight = amplitude**2
            mean = weight @ m1
            assert abs(mean - M * j1 / J) < 1e-10
            if two_J >= 2:
                variance = weight @ (m1 - mean)**2
                expected = j1 * j2 * (J**2 - M**2) / (J**2 * (2 * J - 1))
                assert abs(variance - expected) < 1e-10
            cases += 1

# Symmetric state of six spins one-half: equal amplitudes, then counting
n_spins, group = 6, 4
pauli_half = [np.array([[0, 1], [1, 0]], complex) / 2,
              np.array([[0, -1j], [1j, 0]]) / 2,
              np.array([[1, 0], [0, -1]], complex) / 2]
total = []
for component in pauli_half:
    summed = np.zeros((2**n_spins, 2**n_spins), complex)
    for site in range(n_spins):
        summed += np.kron(np.kron(np.eye(2**site), component),
                          np.eye(2**(n_spins - site - 1)))
    total.append(summed)
spin_squared = sum(s @ s for s in total).real
ups = np.array([[1 - ((state >> (n_spins - 1 - site)) & 1)
                 for site in range(n_spins)] for state in range(2**n_spins)])
for n_up in range(n_spins + 1):
    keep = np.where(ups.sum(axis=1) == n_up)[0]
    values, vectors = np.linalg.eigh(spin_squared[np.ix_(keep, keep)])
    assert abs(values[-1] - n_spins / 2 * (n_spins / 2 + 1)) < 1e-10
    probability = vectors[:, -1]**2
    assert np.allclose(probability, 1 / comb(n_spins, n_up), atol=1e-11)
    up_in_group = ups[keep, :group].sum(axis=1)
    m1, m2, _, coupled = diagonalize_sector(group, n_spins - group,
                                            2 * n_up - n_spins)
    for a, p in zip(m1, coupled[:, -1]**2):
        tally = probability[up_in_group == round(a + group / 2)].sum()
        assert abs(tally - p) < 1e-10

# Counterexample outside the stretched case: j1 = j2 = J = 1
m1, _, values, vectors = diagonalize_sector(2, 2, 0)
assert abs(values[1] - 2) < 1e-10
middle_weight = vectors[np.argmin(np.abs(m1)), 1]**2
assert middle_weight < 1e-12
m1, _, values, vectors = diagonalize_sector(2, 2, 2)
assert abs(values[0] - 2) < 1e-10
unstretched_mean = vectors[:, 0]**2 @ m1
assert abs(unstretched_mean - 0.5) < 1e-10

# Tb 4f^9: maximum spin, then maximum orbital projection
n_electrons = 9
orbitals = [(ml, ms) for ms in (0.5, -0.5) for ml in range(3, -4, -1)]
determinants = list(combinations(orbitals, n_electrons))
best = max(determinants,
           key=lambda d: (sum(o[1] for o in d), sum(o[0] for o in d)))
S = sum(o[1] for o in best)
L = sum(o[0] for o in best)
# Diagonal spin-orbit energy in units of zeta equals lambda L S here
coupling = sum(ml * ms for ml, ms in best) / (L * S)
assert coupling < 0
levels = np.arange(abs(L - S), L + S + 1)
energies = coupling * (levels * (levels + 1) - L * (L + 1) - S * (S + 1)) / 2
J = levels[np.argmin(energies)]
assert J == L + S

two_L, two_S, two_J, two_M = round(2 * L), round(2 * S), round(2 * J), 5
M = two_M / 2
mL, mS, values, vectors = diagonalize_sector(two_L, two_S, two_M)
assert abs(values[-1] - J * (J + 1)) < 1e-9
weight = vectors[:, -1]**2
numerators = counting_terms(two_L, two_S, mL, mS)
denominator = comb(two_J, (two_J + two_M) // 2)
formula = numerators / denominator
assert numerators.sum() == denominator
assert np.max(np.abs(weight - formula)) < 1e-10
mean_L, mean_S = weight @ mL, weight @ mS
variance = weight @ (mL - mean_L)**2
assert abs(mean_L - M * L / J) < 1e-10
assert abs(mean_S - M * S / J) < 1e-10
assert abs(variance - L * S * (J**2 - M**2) / (J**2 * (2 * J - 1))) < 1e-10
g_spin = abs(constants.value('electron g factor'))
g_level = (L + g_spin * S) / J
moment_bohr = -(mean_L + g_spin * mean_S)
assert abs(moment_bohr + g_level * M) < 1e-10
atomic_moment = constants.e * constants.hbar / constants.m_e
bohr_magneton = constants.value('Bohr magneton')
moment_atomic = moment_bohr * bohr_magneton / atomic_moment

print(f"(j1, j2, M) cases compared with diagonalization: {cases}")
print(f"largest j1 and j2 in these cases: {6 / 2:.0f} hbar")
print(f"all amplitude errors below 1e-10: {largest_error < 1e-10}")
print(f"spins one-half in symmetric-state test: {n_spins}, group 1: {group}")
print("Counterexample j1 = j2 = J = 1:")
print(f"  probability of m1 = 0 at M = 0: {abs(middle_weight):.4f}")
print(f"  mean m1 at M = 1: {unstretched_mean:.4f} hbar")
print(f"Tb 4f electrons: {n_electrons}, determinants: {len(determinants)}")
print(f"S = {S:.1f} hbar, L = {L:.1f} hbar")
print(f"lambda/zeta = {coupling:.4f} (dimensionless)")
print(f"lowest level J = {J:.1f} hbar, chosen M = {M:.1f} hbar")
print(f"denominator C(2J, J+M) = {denominator}")
print("m_L (hbar), m_S (hbar), numerator, P formula, P diagonalized")
for a, b, number, p, q in zip(mL, mS, numerators, formula, weight):
    print(f"  {a:4.1f} {b:5.1f} {number:5d} {p:.6f} {q:.6f}")
print(f"sum of numerators = {numerators.sum()}")
print(f"L/J = {L / J:.6f}, S/J = {S / J:.6f} (dimensionless)")
print(f"mean m_L = {mean_L:.6f} hbar, mean m_S = {mean_S:.6f} hbar")
print(f"variance of m_L = {variance:.6f} hbar^2")
print(f"standard deviation of m_L = {sqrt(variance):.6f} hbar")
print(f"electron spin g factor g_s = {g_spin:.6f} (dimensionless)")
print(f"level g factor = {g_level:.6f} (dimensionless)")
print(f"mean magnetic moment along z = {moment_atomic:.5f} a.u.")
print(f"mean magnetic moment along z = {moment_bohr:.5f} Bohr magnetons")
print("verified")
```

Printed output:

```
(j1, j2, M) cases compared with diagonalization: 342
largest j1 and j2 in these cases: 3 hbar
all amplitude errors below 1e-10: True
spins one-half in symmetric-state test: 6, group 1: 4
Counterexample j1 = j2 = J = 1:
  probability of m1 = 0 at M = 0: 0.0000
  mean m1 at M = 1: 0.5000 hbar
Tb 4f electrons: 9, determinants: 2002
S = 2.5 hbar, L = 5.0 hbar
lambda/zeta = -0.2000 (dimensionless)
lowest level J = 7.5 hbar, chosen M = 2.5 hbar
denominator C(2J, J+M) = 3003
m_L (hbar), m_S (hbar), numerator, P formula, P diagonalized
   5.0  -2.5     1 0.000333 0.000333
   4.0  -1.5    50 0.016650 0.016650
   3.0  -0.5   450 0.149850 0.149850
   2.0   0.5  1200 0.399600 0.399600
   1.0   1.5  1050 0.349650 0.349650
   0.0   2.5   252 0.083916 0.083916
sum of numerators = 3003
L/J = 0.666667, S/J = 0.333333 (dimensionless)
mean m_L = 1.666667 hbar, mean m_S = 0.833333 hbar
variance of m_L = 0.793651 hbar^2
standard deviation of m_L = 0.890871 hbar
electron spin g factor g_s = 2.002319 (dimensionless)
level g factor = 1.334106 (dimensionless)
mean magnetic moment along z = -1.66763 a.u.
mean magnetic moment along z = -3.33527 Bohr magnetons
verified
```
